# Shear stress that balances a stacking fault in 4H-SiC

## Problem

A power device made of 4H-SiC contains a stacking fault on a basal plane. The fault ends inside the crystal at one straight Shockley partial dislocation. Its energy per unit area is \(\gamma=14.7\ \mathrm{mJ/m^2}\), and the Burgers vector of the partial has length \(b=0.178\ \mathrm{nm}\). The partner partial at the other edge of the fault is far away and held in place.

(a) What shear stress, resolved along the partial's Burgers vector, cancels the pull of the fault?

(b) What tensile stress must be applied to produce it, in the best orientation and in a wafer cut 4° off the basal plane?

(c) How far do a nearby or mobile partner, a curved line and trapped carriers move the answer?

(d) Does the partial move once the stress exceeds this value?

For the corrections, take a shear modulus \(\mu=180\ \mathrm{GPa}\) and a Poisson ratio \(\nu=0.2\), both rough, and treat the crystal as elastically isotropic.

## Solution

### The slip carried by one partial

The basal plane is a triangular lattice with constant \(a\). Let \(\mathbf a_1\) and \(\mathbf a_2\) be two lattice vectors of length \(a\) at 60° to each other. A Shockley partial shifts the crystal above the plane from one set of close-packed sites to a neighbouring set. One such shift is \((\mathbf a_1+\mathbf a_2)/3\). Its length follows from

\[
|\mathbf a_1+\mathbf a_2|^2=a^2+a^2+2a^2\cos60^\circ=3a^2,
\qquad
b=\frac{\sqrt3\,a}{3}=\frac{a}{\sqrt3}.
\]

The length \(b=0.178\ \mathrm{nm}\) stated in the problem therefore corresponds to \(a=\sqrt3\,b\approx0.308\ \mathrm{nm}\). The balance below uses \(b\), not \(a\). The Burgers vector of the perfect dislocation has length \(a\), and it belongs to the two partials together.

### (a) The balance

Let a length \(L\) of the partial advance by \(dx\), so that the fault grows by the area \(L\,dx\). Two energies change.

First, new fault is created, which costs \(\gamma L\,dx\).

Second, the applied stress does work. Let \(\tau\) be the shear traction on the basal plane, resolved along the partial's Burgers vector and counted positive when its work favours growth. The force on the swept area is \(\tau L\,dx\). As the partial passes, the crystal above this area slips by \(b\) relative to the crystal below. The work is therefore \(\tau bL\,dx\).

The elastic energy of the line's own strain field does not change, because a straight line far from surfaces and other defects carries the same field with it. At constant applied stress the total change is

\[
dG=(\gamma-\tau b)\,L\,dx .
\]

The driving force per unit length, positive towards growth, is

\[
f=-\frac1L\frac{dG}{dx}=\tau b-\gamma .
\]

Setting \(f=0\) gives

\[
\boxed{\tau_0=\frac{\gamma}{b}}
\]

An energy per area is also a force per length, so the fault pulls on its edge like a stretched film, with \(14.7\ \mathrm{mN/m}\). Dividing by a length gives a stress:

\[
\tau_0=\frac{14.7\times10^{-3}\ \mathrm{J/m^2}}{0.178\times10^{-9}\ \mathrm{m}}
=8.26\times10^{7}\ \mathrm{Pa}\approx 83\ \mathrm{MPa}.
\]

Above this value the driving force favours growth of the fault, and below it shrinkage. The result is proportional to \(\gamma\): a change of \(2\ \mathrm{mJ/m^2}\) shifts it by about 11 MPa. The fault energy thus limits the accuracy of the estimate.

### Does the direction of the line matter?

The work argument never used the angle between the line and its Burgers vector. The general force law confirms that this angle drops out. For a stress tensor \(\sigma\), Burgers vector \(\mathbf b\) and unit line direction \(\boldsymbol\xi\), the Peach-Koehler force per length is \(\mathbf F=(\sigma\mathbf b)\times\boldsymbol\xi\). With \(\mathbf n\) the unit normal of the basal plane, the direction in the plane perpendicular to the line is \(\mathbf n\times\boldsymbol\xi\). The identity for the scalar product of two cross products gives

\[
\mathbf F\cdot(\mathbf n\times\boldsymbol\xi)
=(\sigma\mathbf b\cdot\mathbf n)(\boldsymbol\xi\cdot\boldsymbol\xi)
-(\sigma\mathbf b\cdot\boldsymbol\xi)(\boldsymbol\xi\cdot\mathbf n)
=\mathbf n\cdot\sigma\mathbf b=\tau b .
\]

The second product vanishes because the line lies in the plane. Screw, edge and mixed partials thus feel the same glide force \(\tau b\). The sense that counts as growth is fixed by the work argument.

### A check with a moving front

The balance can also be found from motion, without drawing a sharp line. Let \(u(x,t)\) be the slip in units of \(b\), with \(u\approx1\) in the faulted region on the left and \(u\approx0\) on the right. In units of an energy barrier, take the energy per area

\[
W(u)=\sin^2(\pi u)+g\sin^2\!\left(\frac{\pi u}{2}\right)-su .
\]

Here \(g=0.10\) plays the part of \(\gamma\), and \(s\) that of \(\tau b\). The slip relaxes according to \(\partial_tu=\kappa\,\partial_x^2u-W'(u)\), with stiffness \(\kappa=2\).

For a front moving steadily at speed \(v\), \(u\) depends on \(x-vt\) alone, so that \(-vu'=\kappa u''-W'(u)\). Multiply by \(u'\) and integrate over the whole line. The stiffness term gives \(\kappa u'^2/2\) at the ends, which is zero. What remains is

\[
v\int u'^2\,dx=W_{\rm right}-W_{\rm left}\approx 0-(g-s)=s-g .
\]

The front should stop near \(s=g\), which is \(\tau b=\gamma\). Solving the equation of motion numerically gives speeds of \(-0.0313\) at \(s=0.8g\) and \(+0.0313\) at \(s=1.2g\). Linear interpolation puts the stop at \(s/g=0.99987\), and halving the mesh spacing moved this ratio by \(5\times10^{-5}\).

The small departure from 1 has a cause that can be calculated. The drive shifts each minimum slightly and lowers it by \(s^2/(2W'')\). The curvatures are \(2\pi^2-g\pi^2/2=19.2\) on the faulted side and \(2\pi^2+g\pi^2/2=20.2\) on the other. The faulted side is lowered a little more, so the front stops slightly early, by about \(1.3\times10^{-4}\) of \(g\).

This model has local elasticity and a chosen barrier. It tests the balance of energies, not the width or mobility of a real partial.

### (b) From resolved stress to applied stress

Let a tensile stress \(\sigma_a\) act along the unit vector \(\mathbf s\). Its traction on the basal plane is \(\sigma_a\mathbf s(\mathbf s\cdot\mathbf n)\). The component along the unit vector \(\hat{\mathbf b}\) is

\[
\tau=\sigma_a(\hat{\mathbf b}\cdot\mathbf s)(\mathbf s\cdot\mathbf n).
\]

Since \(\hat{\mathbf b}\) and \(\mathbf n\) are perpendicular unit vectors, the squares of the two factors add up to at most 1. Their product is therefore at most \(1/2\), reached when \(\mathbf s\) lies midway between \(\hat{\mathbf b}\) and \(\mathbf n\). In this best orientation

\[
\sigma_a=2\tau_0\approx165\ \mathrm{MPa}.
\]

Now take a wafer whose surface is tilted by 4° towards \([11\bar20]\), and pull it within its surface along the off-cut direction. The pull makes an angle of 4° with the basal plane. Its projection onto that plane lies along \([11\bar20]\), and the nearest Burgers vector of a Shockley partial is 30° away from this direction. Hence \(\hat{\mathbf b}\cdot\mathbf s=\cos30^\circ\cos4^\circ\) and \(\mathbf s\cdot\mathbf n=\sin4^\circ\), so

\[
\frac{\tau}{\sigma_a}=\cos30^\circ\cos4^\circ\sin4^\circ=0.0603,
\qquad
\sigma_a=\frac{82.6\ \mathrm{MPa}}{0.0603}\approx1370\ \mathrm{MPa}.
\]

An equal second tension in the wafer surface, at right angles to the first, changes nothing: its direction lies in the basal plane, so it puts no traction on that plane. Uniform biaxial stress, such as a film or a thermal mismatch may cause, has the same factor 0.0603. With no off-cut the factor is zero. A stress quoted for a wafer must therefore be resolved before it is compared with 83 MPa. The value of 1370 MPa belongs to a pull along the off-cut direction; turning the pull by 15° within the surface, towards the Burgers vector, lowers it by about 7%. It is a conversion, not a safe load: SiC is brittle, and a surface flaw one to a few micrometres deep can break a wafer at such a tension.

The sign matters too. For the opposite sign of \(\hat{\mathbf b}\cdot\mathbf s\), compression is needed instead of tension.

### (c) Corrections to the balance

**A partner at finite distance.** The scale of its stress follows from a screw dislocation, whose displacement along the line is \(u_z=b\theta/2\pi\). At distance \(d\) the shear strain is \((1/d)\,\partial u_z/\partial\theta=b/(2\pi d)\), and the stress is

\[
\tau_{\rm p}=\frac{\mu b}{2\pi d}.
\]

This is 5.1 MPa at \(1\ \mathrm{\mu m}\) and 0.5 MPa at \(10\ \mathrm{\mu m}\). Real partials add an angular factor that is not calculated here. When the two repel each other, the partner helps the fault to grow and lowers the stress required.

**A partner that can move.** Holding the partner is a stronger assumption than placing it far away. The Burgers vectors of the two partials of a perfect dislocation are 60° apart. Let the basal traction point along that of the leading partial. The trailing one then feels the resolved stress \(\tau\cos60^\circ=\tau/2\), and the fault pulls it forward. At large separation the forward forces are

\[
f_{\rm lead}=\tau b-\gamma,\qquad f_{\rm trail}=\tfrac12\tau b+\gamma .
\]

Suppose that both partials move at speeds proportional to these forces, with the same mobility. The fault widens when \(f_{\rm lead}>f_{\rm trail}\), that is, when

\[
\tfrac12\tau b>2\gamma
\quad\Longrightarrow\quad
\tau>\frac{4\gamma}{b}\approx330\ \mathrm{MPa}.
\]

Between 83 and 330 MPa the leading partial is driven forward, but a distant trailing one gains on it. The gap shrinks until the mutual repulsion of the partials, left out of the forces above, holds them at a finite width. For this traction, the value of 83 MPa therefore applies when the partner is pinned or much less mobile.

Other traction directions give other thresholds. With equal mobilities, a wide fault keeps widening only if the stress resolved on the leading partial exceeds that on the trailing one by more than \(2\gamma/b\). If the traction lies midway between the two Burgers vectors, both partials feel the same resolved stress, and a free pair with equal mobilities does not widen beyond its stress-free width, however large the stress. This can happen in the off-cut wafer of part (b).

**A curved partial.** A growing loop must also pay for extra line. The energy per length of a screw is the integral of its elastic energy density from a core radius of about \(b\) to an outer distance \(R\):

\[
T\approx\int_b^R\frac{\mu}{2}\left(\frac{b}{2\pi r}\right)^2 2\pi r\,dr
=\frac{\mu b^2}{4\pi}\ln\frac Rb .
\]

When a circular faulted loop of radius \(R\) grows by \(dR\), its area increases by \(2\pi R\,dR\) and its length by \(2\pi\,dR\). Neglecting the slow change of the logarithm, the balance is

\[
\tau b\,2\pi R\,dR=\gamma\,2\pi R\,dR+T\,2\pi\,dR
\quad\Longrightarrow\quad
\tau=\frac{\gamma}{b}+\frac{T}{bR}.
\]

For \(R=10\ \mathrm{\mu m}\) the extra term is

\[
\frac{\mu b}{4\pi R}\ln\frac Rb
=0.255\ \mathrm{MPa}\times10.9\approx2.8\ \mathrm{MPa}.
\]

It is 22 MPa at \(1\ \mathrm{\mu m}\) and 0.3 MPa at \(100\ \mathrm{\mu m}\). The straight-line result is thus the limit of a large loop. The required stress falls as the loop grows, so the balance is unstable: at fixed stress, a loop slightly larger than the balanced one is driven to expand, and a smaller one to shrink.

The line-energy estimate was compared with the elastic energy of a complete circular shear loop, found by numerical integration over pairs of line elements, with \(\nu=0.2\) and the core smeared over a length \(b\). The complete loop gives an extra stress 1.27, 1.24 and 1.22 times the estimate at 1, 10 and \(100\ \mathrm{\mu m}\). The simple formula is therefore low by about a fifth, which is good enough for a correction.

**Trapped carriers.** A single Shockley fault in 4H-SiC acts as a quantum well for electrons. Let \(n_s\) electrons per area fall from the conduction-band edge to a bound level of this well, lower by the energy \(\Delta\). The level lies above the bottom of the well, because confining an electron to so thin a layer costs kinetic energy. If charging, band filling and the entropy that the electrons lose on capture are ignored, the crystal gains \(n_s\Delta\) per area of fault, and the effective tension is \(\gamma-n_s\Delta\). With the rough value \(\Delta=0.25\ \mathrm{eV}\) (called well depth in the numerical output) and an assumed density of \(10^{12}\ \mathrm{cm^{-2}}\),

\[
n_s\Delta=(10^{16}\ \mathrm{m^{-2}})(0.25\times1.602\times10^{-19}\ \mathrm{J})
=0.40\ \mathrm{mJ/m^2}.
\]

Dividing by \(b\) gives a reduction of at most about 2 MPa. To cancel the whole tension one would need

\[
n_s=\frac{\gamma}{\Delta}\approx3.7\times10^{13}\ \mathrm{cm^{-2}} .
\]

Charging, band filling and the lost entropy all reduce the gain per electron, so with this value of \(\Delta\) a real fault would need more than this.

Charging also limits which densities can be reached. Suppose that only ionised donors of density \(N\) balance the trapped electrons. They are then stripped of their electrons to a depth \(n_s/(2N)\) on each side of the fault, and the bands bend by \(en_s^2/(8\varepsilon N)\), where \(\varepsilon\approx9.7\,\varepsilon_0\) is the permittivity. For \(n_s=10^{12}\ \mathrm{cm^{-2}}\) and \(N=10^{15}\ \mathrm{cm^{-3}}\) this is about 23 V, far more than the 0.25 V that the bound level can offset. The assumed density therefore needs doping of at least about \(10^{17}\ \mathrm{cm^{-3}}\), or holes near the fault that neutralise the charge, as forward bias can supply. The correction is small at the assumed density. Unlike the others listed here, it acts on the tension itself. Whether it can cancel the tension depends on the effects left out of this estimate.

### Table of cases

The resolved stresses below are balance values. Each row changes one condition and keeps the others as in part (a).

| Case | Resolved stress (MPa) |
|---|---:|
| Straight partial, partner held far away | 83 |
| \(\gamma\) larger by \(2\ \mathrm{mJ/m^2}\) | 94 |
| Circular loop, \(R=10\ \mathrm{\mu m}\) | 85 |
| Circular loop, \(R=1\ \mathrm{\mu m}\) | 105 |
| \(10^{12}\ \mathrm{cm^{-2}}\) trapped electrons | 80 |
| Both partials free, equal mobility | 330 |

The loop rows use the line-energy estimate, and the row for trapped electrons uses the upper estimate of their effect. The last row is the threshold for widening, not for a force-free leading partial, and it holds for a basal traction along the leading partial's Burgers vector.

### (d) Driving force and motion

A positive driving force does not guarantee visible motion. The partial must break and remake strong bonds as it advances, and this friction is absent from \(f=\tau b-\gamma\).

Its importance can be judged from a thermally activated jump with rate \(\nu_0e^{-Q/k_BT}\). Take the rough values \(Q=2.5\ \mathrm{eV}\) and \(\nu_0=10^{13}\ \mathrm{s^{-1}}\). The rates are

- \(10^{-29}\ \mathrm{s^{-1}}\) at 300 K,
- \(10^{-15}\ \mathrm{s^{-1}}\) at 450 K,
- \(10^{4}\ \mathrm{s^{-1}}\) at 1400 K.

The exponential makes these orders of magnitude sensitive to \(Q\), but the contrast between a working device and a hot furnace is clear.

Compare this barrier with the work of the balancing stress. One surface cell of the basal plane has the area \(\sqrt3a^2/2=0.0822\ \mathrm{nm^2}\). When the partial sweeps it, the stress does the work

\[
\tau_0b\times0.0822\ \mathrm{nm^2}=\gamma\times0.0822\ \mathrm{nm^2}=7.5\ \mathrm{meV}.
\]

This is 0.3% of \(Q\). For a jump that sweeps one cell, a stress of this size hardly lowers the barrier; it mainly decides which direction is favoured. At twice the balancing stress, for example, the net gain per cell is again 7.5 meV. If one jump sweeps one cell, forward jumps at 1400 K, where \(k_BT=120.6\ \mathrm{meV}\), outnumber backward ones by the factor \(e^{7.5/120.6}\approx1.06\). The bias per jump is slight, but the jumps are frequent. A real partial advances by pairs of kinks that must spread over several cells before they are stable. The stress then does more work per event, so its effect is larger than this one-cell estimate suggests. At 300 K the bias per jump is larger, yet in this estimate there are practically no jumps.

### Comparison with a real device

The fault energy used here is a typical rough value for a single Shockley fault in 4H-SiC, and the elastic constants are typical too. In bipolar devices under forward bias such faults are known to expand at operating temperatures, where the thermal rates above would leave them frozen. Two assumptions then fail. Electron-hole recombination at the partial can supply energy for its jumps, which removes much of the friction without changing \(\gamma/b\). Easier jumps alone do not make a fault grow: a driving force is still needed, from resolved stress, from carriers or from both, and the estimates here do not settle which dominates. Carriers in the fault also lower its effective tension. For the bound level assumed here, the reduction is at most about 2 MPa in equivalent stress at \(10^{12}\ \mathrm{cm^{-2}}\), and cancelling the whole 83 MPa would take a density above \(3.7\times10^{13}\ \mathrm{cm^{-2}}\).

The estimate of 83 MPa is therefore a measure of the mechanical bias that offsets the fault's own tension. It can be used to judge whether a known resolved stress favours growth or shrinkage of a large fault with a pinned partner and few trapped carriers. It is neither a yield stress nor a safe limit for device operation. Most of the values behind these estimates are listed in the numerical output.

## Table of computed values

```
fault energy gamma: 14.7 mJ/m^2
partial Burgers length b: 0.178 nm
rough lattice constant a: 0.308 nm
b from lattice geometry: 0.1778 nm
fault force per length: 14.7 mN/m
balancing resolved stress: 82.6 MPa
stress change for 2 mJ/m^2 in gamma: 11.2 MPa
front model, minima difference/barrier: 0.10
front speed at 0.8 gamma/b: -0.0313 model units
front speed at 1.2 gamma/b: 0.0313 model units
stopping stress/(gamma/b), fine mesh: 0.99987
mesh shift of that ratio: -4.8e-05
best uniaxial orientation factor: 0.500
applied stress, best orientation: 165 MPa
wafer off-cut: 4.0 degrees
off-cut wafer orientation factor: 0.0603
same factor for biaxial stress: 0.0603
applied stress in off-cut wafer: 1370 MPa
rough shear modulus: 180 GPa
rough Poisson ratio: 0.20
distance or radius: 1 um
  partner stress scale: 5.099 MPa
  curvature stress: 22.01 MPa
  full loop/line-energy estimate: 1.27
distance or radius: 10 um
  partner stress scale: 0.510 MPa
  curvature stress: 2.79 MPa
  full loop/line-energy estimate: 1.24
distance or radius: 100 um
  partner stress scale: 0.051 MPa
  curvature stress: 0.34 MPa
  full loop/line-energy estimate: 1.22
rough well depth: 0.25 eV
assumed trapped sheet density: 1.0e+12 cm^-2
carrier energy gain, upper estimate: 0.40 mJ/m^2
equivalent stress shift: 2.25 MPa
sheet density cancelling gamma: 3.67e+13 cm^-2
rough activation energy: 2.5 eV
rough attempt rate: 1.0e+13 1/s
basal surface cell area: 0.0822 nm^2
stress work per surface cell: 7.54 meV
at 300 K: kT = 25.9 meV, jump rate = 1.0e-29 1/s
at 450 K: kT = 38.8 meV, jump rate = 1.0e-15 1/s
at 1400 K: kT = 120.6 meV, jump rate = 1.0e+04 1/s
```
